# Why a saturated tunnelling time sends no signal faster than light: verification in Python

```python
"""Saturated tunnelling phase time does not mean superluminal signalling.

Result under test: for a Dirac particle (hbar = m = c = 1) of energy E meeting
a square barrier of height V and thickness L, the transmitted amplitude is
    t(E) = 1 / [cos(qL) - i (E(E-V)-1) sin(qL)/(k q)],
    k^2 = E^2-1,  q^2 = (E-V)^2-1 = -kappa^2,
and the phase time saturates at (2E-V)/(k kappa), which may be below L/c.
The exit field still depends only on the incident field at least L/c earlier.
R, L components move right and left; 'incident' is the barrier-free R at x=0.
The second part treats a silicon/oxide barrier in nm, eV and fs with the
effective-mass Schroedinger equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson

# ---------- Schroedinger evolution has no light cone ----------
t_s, x_s = 10.0, 20.0
s = np.linspace(0.0, 60.0, 20001)
turn = np.exp(0.25j * np.pi)            # rotated integration path
u = s * turn
integrand = np.exp(0.5j * (x_s + u)**2 / t_s - u) * turn
outside = abs(simpson(integrand, x=s)) / np.sqrt(2 * np.pi * t_s)
estimate = 1 / np.sqrt(2 * np.pi * t_s * (1 + (x_s / t_s)**2))
assert abs(outside / estimate - 1) < 0.05   # estimate is a leading term
print(f"Schroedinger amplitude at t=10, x=2ct: {outside:.4f}")
print(f"  leading-term estimate: {estimate:.4f}")

# ---------- Dirac packet with a sharp front ----------
E0, V0, length = 1.5, 1.7, 6.0
k0 = np.sqrt(E0**2 - 1)
kappa0 = np.sqrt(1 - (E0 - V0)**2)
h = 0.02                               # space step = time step
n_x, n_t, origin = 9000, 5000, 4500
x = h * (np.arange(n_x) - origin)
width, center = 5.0, -40.0
envelope = np.exp(-(x - center)**2 / (4 * width**2))
envelope = envelope * (np.abs(x - center) < 8 * width)
right0 = envelope * np.exp(1j * k0 * x)
left0 = (E0 - k0) * right0
n_L = round(length / h)
potential = np.zeros(n_x)
potential[origin:origin + n_L + 1] = V0
potential[[origin, origin + n_L]] = V0 / 2

wave_k = 2 * np.pi * np.fft.fftfreq(n_x, h)
omega = np.sqrt(1 + wave_k**2)
rk, lk = np.fft.fft(right0), np.fft.fft(left0)
density_k = abs(rk)**2 + abs(lk)**2
sign_k = (wave_k * (abs(rk)**2 - abs(lk)**2)
          + 2 * (rk.conj() * lk).real) / omega
negative_share = 0.5 * (1 - sign_k.sum() / density_k.sum())
assert 0 <= negative_share < 0.01


def lattice_run(right, left, pot, steps, detector):
    """Evolve along characteristics; record R at one or more cells."""
    a = np.exp(-0.5j * pot * h) * np.cos(h / 2)
    b = -1j * np.exp(-0.5j * pot * h) * np.sin(h / 2)
    record = []
    for _ in range(steps):
        right, left = a * right + b * left, b * right + a * left
        right, left = np.roll(right, 1), np.roll(left, -1)
        right, left = a * right + b * left, b * right + a * left
        record.append(right[detector])
    return np.array(record), right, left


def outer_k(z):
    """Wave number outside, continued from the upper half plane."""
    return np.sqrt(z - 1) * np.sqrt(z + 1)


def transmission(z, thickness):
    z = np.asarray(z, complex)
    k = outer_k(z)
    q = np.sqrt((z - V0)**2 - 1)
    face = (z * (z - V0) - 1) / (k * q)
    return 1 / (np.cos(q * thickness) - 1j * face * np.sin(q * thickness))


def log_slope(thickness, de=1e-4):
    """Real part: d ln|t|/dE; imaginary part: phase time."""
    ratio = transmission(E0 + de, thickness) / transmission(E0 - de, thickness)
    return np.log(ratio) / (2 * de)


free, _, _ = lattice_run(right0, left0, np.zeros(n_x), n_t, origin)
incident = np.concatenate(([right0[origin]], free))
time = h * np.arange(n_t + 1)
n_pad, eta = 16384, 0.05
long_time = h * np.arange(n_pad)
energies = 2 * np.pi * np.fft.fftfreq(n_pad, h) + 1j * eta
padded = np.zeros(n_pad, complex)
padded[:n_t + 1] = incident
spectrum = np.fft.ifft(padded * np.exp(-eta * long_time))


def synthesize(thickness, beyond=0.0):
    """Transmitted R at the distance 'beyond' behind the barrier."""
    transfer = transmission(energies, thickness)
    transfer = transfer * np.exp(1j * outer_k(energies) * beyond)
    out = np.fft.fft(spectrum * transfer)
    return (out * np.exp(eta * long_time))[:n_t + 1]


def near_peak(signal):
    i = int(np.argmax(abs(signal)))
    return i, slice(i - 100, i + 101)


def peak_time(signal):
    i, w = near_peak(signal)
    c = np.polyfit(time[w] - time[i], np.log(abs(signal[w])), 2)
    return time[i] - c[1] / (2 * c[0])


i_in, win = near_peak(incident)
local = time[win] - time[i_in]
phase = np.unwrap(np.angle(incident[win] * np.exp(1j * E0 * time[win])))
chirp = (np.polyfit(local, phase, 2)[0]
         / np.polyfit(local, np.log(abs(incident[win])), 2)[0])
t_in = peak_time(incident)
tau_sat = (2 * E0 - V0) / (k0 * kappa0)
unit_pm = const.hbar / (const.m_e * const.c) * 1e12
print("Dirac model, units hbar = m = c = 1")
print(f"E = {E0}, V = {V0}, k = {k0:.4f}, kappa = {kappa0:.4f}")
print(f"packet width {width}, cut at {8*width:.0f} from its centre")
print(f"L = {length:.0f} corresponds to {length*unit_pm:.3f} pm")
print(f"negative-energy share of packet: {negative_share:.2e}")
print(f"saturated phase time: {tau_sat:.4f}")
print(f"incident peak at entrance, time: {t_in:.3f}")
print(f"chirp ratio Im(a)/Re(a): {chirp:.4f}")
print("L=L/c  phase time  predicted peak delay  propagated delay")
for thick in (3.0, 6.0, 9.0):
    slope = log_slope(thick)
    predicted = slope.imag + slope.real * chirp
    delay = peak_time(synthesize(thick)) - t_in
    assert abs(delay - predicted) < 0.1    # higher orders in bandwidth
    assert delay < thick
    print(f"{thick:.0f}  {slope.imag:.4f}  {predicted:.3f}  {delay:.3f}")
assert abs(log_slope(9.0).imag - tau_sat) < 1e-5

# ---------- front, cancellation and shape ----------
output = synthesize(length)
peak_out = abs(output).max()
t_out = peak_time(output)
jump = abs(incident[1])
before = abs(output[:n_L + 1]).max() / jump
front_ratio = abs(output[n_L + 1]) / jump
pulse_ratio = peak_out / abs(incident).max()
assert before < 0.02                   # finite sampling rings at the front
assert abs(front_ratio - 1) < 0.05
print("For L = 6:")
print(f"front jump / incident maximum: {jump/abs(incident).max():.2e}")
print(f"largest exit field before L/c / jump: {before:.1e}")
print(f"front transmission ratio: {front_ratio:.3f}")
print(f"pulse-maximum transmission ratio: {pulse_ratio:.3e}")

direct = np.zeros_like(output)
direct[n_L:] = incident[:-n_L] * np.exp(-1j * V0 * length)
i_out, _ = near_peak(output)
scale = abs(incident).max()
direct_peak = abs(direct[i_out]) / scale
later_peak = abs(output[i_out] - direct[i_out]) / scale
i_direct = i_in + n_L
early = abs(output[i_direct - 300] / direct[i_direct - 300])
late = abs(output[i_direct + 300] / direct[i_direct + 300])
assert early > late
shift = i_out - i_in
shape_a, shape_b = abs(incident[:-shift]), abs(output[shift:])
overlap = shape_a @ shape_b / np.sqrt((shape_a @ shape_a) * (shape_b @ shape_b))
assert overlap > 0.98
print(f"at exit peak: direct part {direct_peak:.4f}, later {later_peak:.4f}")
print(f"surviving fraction 6 before direct peak: {early:.3e}")
print(f"surviving fraction 6 after direct peak: {late:.3e}")
print(f"shape overlap, input with shifted output: {overlap:.4f}")

# ---------- lattice propagation through the barrier ----------
n_erase = i_out - n_L + 100
exit_cell = origin + n_L
cells = np.array([exit_cell, exit_cell + round(1 / h)])
rec1, r_e, l_e = lattice_run(right0, left0, potential, n_erase, cells)
rec2, _, _ = lattice_run(r_e, l_e, potential, n_t - n_erase, cells)
lattice = np.vstack([np.zeros((1, 2)), rec1, rec2])
# At x=L the detector sits inside the smeared edge cell and misses the
# phase V h/4; one length unit further on the barrier is fully passed.
at_edge = abs(lattice[:, 0] - output).max() / peak_out
behind = synthesize(length, beyond=1.0)
mismatch = abs(lattice[:, 1] - behind).max() / abs(behind).max()
print(f"lattice vs synthesis at x=L+1, mismatch/peak: {mismatch:.1e}")
print(f"same at x=L: {at_edge:.1e}; edge-cell phase V h/4: {V0*h/4:.1e}")
assert mismatch < 3e-3                 # second-order lattice error

# ---------- erase the incoming maximum before it arrives ----------
_, r_f, l_f = lattice_run(right0, left0, np.zeros(n_x), n_erase, origin)
x_peak = x[np.argmax(abs(r_f)**2 + abs(l_f)**2)]
assert x_peak < -1
ramp = np.clip(x + 1, 0, 1)            # 0 for x < -1, 1 for x > 0
mask = ramp**4 * (35 - 84 * ramp + 70 * ramp**2 - 20 * ramp**3)
norm_before = (abs(r_e)**2 + abs(l_e)**2).sum()
kept = (mask**2 * (abs(r_e)**2 + abs(l_e)**2)).sum() / norm_before
cos_w, sin_w = np.cos(omega * h), -1j * np.sin(omega * h) / omega
half_v = np.exp(-0.5j * potential * h)


def spectral_run(right, left, steps):
    """Split-step evolution; no light cone is built into this scheme."""
    record = []
    for _ in range(steps):
        rk, lk = np.fft.fft(half_v * right), np.fft.fft(half_v * left)
        new_r = cos_w * rk + sin_w * (wave_k * rk + lk)
        new_l = cos_w * lk + sin_w * (rk - wave_k * lk)
        right = half_v * np.fft.ifft(new_r)
        left = half_v * np.fft.ifft(new_l)
        record.append(right[exit_cell])
    return np.array(record)


intact = spectral_run(r_e, l_e, n_L)
erased = spectral_run(mask * r_e, mask * l_e, n_L + 300)
change = abs(erased[:n_L] - intact).max() / peak_out
burst = abs(erased[n_L:]).max() / peak_out
lattice_part = lattice[n_erase + 1:n_erase + 1 + n_L, 0]
handover = abs(intact - lattice_part).max() / peak_out
m_out = i_out - n_erase - 1
near = slice(m_out - 95, m_out + 96)
fit = np.polyfit(h * np.arange(-95, 96), np.log(abs(erased[near])), 2)
t_erased = time[i_out] - fit[1] / (2 * fit[0])
print(f"erasure time: {time[n_erase]:.2f}, exit peak time: {t_out:.2f}")
print(f"barrier-free peak position at erasure: {x_peak:.2f}")
print(f"probability kept after erasure: {kept:.2e}")
print(f"exit peak time after erasure: {t_erased:.2f}")
print(f"exit-field change up to L/c later, /peak: {change:.1e}")
print(f"largest exit field in next 6 time units, /peak: {burst:.1f}")
print(f"spectral vs lattice without erasure, /peak: {handover:.1e}")
assert change < 1e-2
assert burst > 5
assert handover < 0.05                 # change of scheme sends a transient
assert fit[0] < 0 and abs(t_erased - t_out) < 1   # the maximum is flat

# ---------- tunnel oxide on silicon: rough typical parameters ----------
HBAR = const.hbar / const.e * 1e15                     # eV fs
H2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # eV nm^2
C_NM = const.c * 1e-6                                  # nm/fs
barrier, energy, oxide = 3.1, 0.1, 4.0
m_si, m_ox, gap = 0.92, 0.5, 9.0
field = 0.3                                            # V/nm = 3 MV/cm
breakdown = 1.0                                        # V/nm, rough
temperature = 358.15                                   # K


def oxide_wave(e, thick, f=0.0, top=barrier, ms=m_si, eg=np.inf):
    """Amplitude and transmission from 200 constant-potential slices."""
    d = thick / 200
    k_in = np.sqrt(ms * e / H2M)
    k_out = np.sqrt(ms * (e + f * thick) / H2M)
    v0, v1 = 1.0 + 0j, 1j * k_out / ms
    for j in range(199, -1, -1):
        depth = top - f * (j + 0.5) * d - e
        mass = m_ox * (1 - depth / eg)
        kap = np.sqrt(mass * depth / H2M + 0j)
        ch, sh = np.cosh(kap * d), np.sinh(kap * d)
        v0, v1 = ch*v0 - mass/kap*sh*v1, ch*v1 - kap/mass*sh*v0
    amp = 2 / (v0 + v1 * ms / (1j * k_in))
    return amp, abs(amp)**2 * k_out / k_in


def oxide_time(e, thick, **kw):
    de = 1e-4 * e
    up = oxide_wave(e + de, thick, **kw)[0]
    down = oxide_wave(e - de, thick, **kw)[0]
    return HBAR * np.angle(up / down) / (2 * de)


g = np.sqrt((barrier - energy) * m_si / (energy * m_ox))
tau_ox = HBAR * barrier * g / (energy * (barrier - energy) * (1 + g**2))
kap_ox = np.sqrt(m_ox * (barrier - energy) / H2M)
log_pref = np.log(16 * g**2 / (1 + g**2)**2)
log_t = (log_pref - 2 * kap_ox * oxide) / np.log(10)
assert abs(oxide_time(energy, oxide) / tau_ox - 1) < 1e-5
assert abs(np.log10(oxide_wave(energy, oxide)[1]) - log_t) < 1e-6
crossing = C_NM * tau_ox
log_cross = (log_pref - 2 * kap_ox * crossing) / np.log(10)
kT = const.k * temperature / const.e
thermal_L = ((barrier - energy) / kT + log_pref) / (2 * kap_ox)
v_si = np.sqrt(2 * energy * const.e / (m_si * const.m_e))
speed = oxide / tau_ox * 1e6
assert v_si < speed < const.c and thermal_L < crossing
print(f"Oxide: V={barrier} eV, E={energy} eV, L={oxide} nm")
print(f"masses: silicon {m_si}, oxide {m_ox}; kappa {kap_ox:.3f} 1/nm")
for thick in (0.1, 0.2, 0.5, 1.0, 4.0):
    print(f"phase time at {thick} nm: {oxide_time(energy, thick):.4f} fs")
print(f"closed saturated value: {tau_ox:.4f} fs; L/c: {oxide/C_NM:.4f} fs")
print(f"L/tau: {speed:.3e} m/s = {speed/const.c:.4f} c")
print(f"electron speed in silicon: {v_si:.3e} m/s")
print(f"log10 transmission at 4 nm: {log_t:.2f}")
print(f"thickness with L/c = tau: {crossing:.1f} nm, log10 T {log_cross:.0f}")
print(f"over-barrier factor equals T at {thermal_L:.2f} nm, {temperature} K")

lowering = np.sqrt(field * const.e * 1e9 / (4*np.pi*const.epsilon_0 * 2.1))
cases = [
    ("field 3 MV/cm", energy, dict(f=field)),
    (f"field + ideal-metal image lowering {lowering:.3f} eV", energy,
     dict(f=field, top=barrier - lowering)),
    ("two-band oxide, gap 9 eV", energy, dict(eg=gap)),
    ("silicon mass 0.19", energy, dict(ms=0.19)),
    (f"energy kT = {kT:.4f} eV", kT, {}),
]
for label, e, options in cases:
    tau_case = oxide_time(e, oxide, **options)
    log_case = np.log10(oxide_wave(e, oxide, **options)[1])
    assert tau_case > oxide / C_NM
    print(f"{label}: {tau_case:.3f} fs, log10 T {log_case:.2f}")
print(f"field / rough breakdown field (10 MV/cm): {field/breakdown:.2f}")
print("no test failed")
```

Output:

```
Schroedinger amplitude at t=10, x=2ct: 0.0555
  leading-term estimate: 0.0564
Dirac model, units hbar = m = c = 1
E = 1.5, V = 1.7, k = 1.1180, kappa = 0.9798
packet width 5.0, cut at 40 from its centre
L = 6 corresponds to 2.317 pm
negative-energy share of packet: 5.03e-04
saturated phase time: 1.1867
incident peak at entrance, time: 53.803
chirp ratio Im(a)/Re(a): -0.3127
L=L/c  phase time  predicted peak delay  propagated delay
3  1.1845  0.938  0.926
6  1.1867  1.129  1.100
9  1.1867  1.321  1.289
For L = 6:
front jump / incident maximum: 1.17e-07
largest exit field before L/c / jump: 3.5e-03
front transmission ratio: 0.974
pulse-maximum transmission ratio: 3.670e-03
at exit peak: direct part 0.8860, later 0.8825
surviving fraction 6 before direct peak: 4.375e-03
surviving fraction 6 after direct peak: 2.418e-03
shape overlap, input with shifted output: 0.9999
lattice vs synthesis at x=L+1, mismatch/peak: 7.6e-04
same at x=L: 8.2e-03; edge-cell phase V h/4: 8.5e-03
erasure time: 50.90, exit peak time: 54.90
barrier-free peak position at erasure: -2.24
probability kept after erasure: 7.61e-02
exit peak time after erasure: 54.94
exit-field change up to L/c later, /peak: 9.7e-07
largest exit field in next 6 time units, /peak: 122.2
spectral vs lattice without erasure, /peak: 2.1e-02
Oxide: V=3.1 eV, E=0.1 eV, L=4.0 nm
masses: silicon 0.92, oxide 0.5; kappa 6.275 1/nm
phase time at 0.1 nm: 1.4321 fs
phase time at 0.2 nm: 1.0437 fs
phase time at 0.5 nm: 0.9027 fs
phase time at 1.0 nm: 0.8992 fs
phase time at 4.0 nm: 0.8992 fs
closed saturated value: 0.8992 fs; L/c: 0.0133 fs
L/tau: 4.449e+06 m/s = 0.0148 c
electron speed in silicon: 1.955e+05 m/s
log10 transmission at 4 nm: -22.35
thickness with L/c = tau: 269.6 nm, log10 T -1470
over-barrier factor equals T at 7.64 nm, 358.15 K
field 3 MV/cm: 0.645 fs, log10 T -19.47
field + ideal-metal image lowering 0.454 eV: 0.723 fs, log10 T -17.45
two-band oxide, gap 9 eV: 0.750 fs, log10 T -18.52
silicon mass 0.19: 1.852 fs, log10 T -21.73
energy kT = 0.0309 eV: 1.584 fs, log10 T -23.11
field / rough breakdown field (10 MV/cm): 0.30
no test failed
```
